Integer charge transfer and work-function pinning at organic-covered passivated electrodes

**Q.** I put the same organic film on a series of passivated electrodes. Why should the covered work function follow the bare one over some range and stop following it outside?

**A.** Begin with what a transferred charge does to the work function. Let Φs be the work function of the passivated electrode, including any constant shift caused by mere contact with the film. Let Φ be the work function after charge transfer, N the number of interface molecules per area, and q their mean charge, positive when electrons have left them. I use atomic units in the algebra.

The molecules form a sheet of charge Nq, and the metal carries −Nq. Between them, a layer of thickness d and permittivity ε holds a field 4πNq/ε; outside the sheet the field vanishes. For q > 0 the electrostatic potential rises from metal to sheet, so an electron outside has a lower energy, and the work function falls:

Φ = Φs − Kq, K = 4πN Σ d/ε.

The sum runs over the layers between metal and sheet, and K is the shift if every molecule carries one charge. If q stays zero as Φs changes, the slope is one. Pinning requires q to change with Φs.

**Q.** What decides whether a molecule becomes charged?

**A.** Two energies of an interface molecule. E+ is the energy needed to remove an electron to vacuum, and E− is the energy gained on adding one. Both refer to an otherwise uncharged layer and include the relaxation of the molecule and the ion's own image attraction. I take E− < E+.

To make a positive ion, pay E+ to remove the electron and recover Φs by placing it at the Fermi level: the cost is E+ − Φs. To make a negative ion, pay Φs and recover E−: the cost is Φs − E−. Charging the sheet also costs ∫₀^q Kq′ dq′ = Kq²/2 per molecule. If p+ and p− are the fractions of positive and negative ions, then q = p+ − p− and the energy per molecule is

u = p+(E+ − Φs) + p−(Φs − E−) + K(p+ − p−)²/2.

This is a mean-field energy: each ion feels the average sheet.

For E− < Φs < E+ every term is non-negative, and u is smallest at p+ = p− = 0. Hence Φ = Φs.

For Φs > E+ positive ions form. Ions of both signs do not coexist at zero temperature, because removing equal fractions δ of each leaves q unchanged and lowers u by δ(E+ − E−). With p− = 0,

du/dp+ = E+ − Φs + Kp+ = 0,
p+ = (Φs − E+)/K,
Φ = Φs − Kp+ = E+.

Each increase of Φs is cancelled by the dipole of the extra ions. For Φs < E− the same steps give p− = (E− − Φs)/K and Φ = Φs + Kp− = E−.

**Q.** Can that cancellation continue indefinitely?

**A.** No. The model allows at most one charge per molecule, so p+ cannot exceed one. Beyond Φs = E+ + K all sites are charged, Φ = Φs − K, and unit slope returns. The lower pinned range likewise ends at E− − K.

Take rough parameters for a conjugated film on metal covered by 1.5 nm of SiO2: E− = 3.2 eV, E+ = 4.6 eV and one site per nm². The ions lie 0.4 nm inside the organic, and the permittivities are 3.9 and 3.0. Then

Σ d/ε = 1.5/3.9 + 0.4/3.0 = 0.518 nm,
K = 4π × 1.440 eV nm × 1 nm⁻² × 0.518 nm = 9.37 eV.

Saturation is therefore far away. With so few sites that K = 0.30 eV, an electrode at 5.40 eV gives Φ = 5.10 eV and unit slope.

**Q.** My electrodes are at room temperature. Do the corners stay sharp?

**A.** They become rounded. Let p0 = 1 − p+ − p− be the neutral fraction, and give each ion a spin weight g = 2, as for a closed-shell molecule with one electron added or removed. The free energy per molecule is

f = u + kT[p0 ln p0 + p+ ln(p+/g) + p− ln(p−/g)].

Since p0 falls as p+ rises, setting ∂f/∂p+ = 0 gives

E+ − Φs + Kq + kT ln[p+/(g p0)] = 0.

Replacing Φs − Kq by Φ, and treating p− in the same way,

p+/p0 = g exp[(Φ − E+)/kT],
p−/p0 = g exp[(E− − Φ)/kT].

Call these ratios w+ and w−, with z = 1 + w+ + w−, so that q = (w+ − w−)/z. Their derivatives with respect to Φ are w+/kT and −w−/kT, while dz/dΦ = zq/kT. Therefore

dq/dΦ = (p+ + p− − q²)/kT = var(q)/kT,

where var(q) is the charge variance of one molecule. Differentiating Φ = Φs − Kq gives

dΦ/dΦs = 1 − K(dq/dΦ)(dΦ/dΦs),
dΦ/dΦs = 1/[1 + K var(q)/kT].

Within this model, a molecule whose charge is frozen gives unit slope, and one whose charge fluctuates easily gives pinning.

At 300 K, kT = 0.02585 eV. For Φs = 3.90 eV the slope is 1.0000. For Φs = 5.00 eV, Φ = 4.507 eV, so

p+ ≈ (5.000 − 4.507)/9.372 = 0.0526,
var(q) ≈ 0.0526 × 0.9474 = 0.0498,
slope ≈ 1/(1 + 9.372 × 0.0498/0.02585) ≈ 0.05.

The charge is 0.84 μC/cm², with a mean ion spacing of 4.36 nm (43.6 Å).

As a test of the self-consistent solution, the partition sum over all ion numbers was evaluated for 1200 molecules sharing the same sheet energy. For K = 9.37 and 0.30 eV, and six values of Φs from 2.6 to 5.4 eV, it differed from the self-consistent Φ by at most 0.0009 eV, a finite-size difference that falls inversely with the number of molecules. Because all molecules share one sheet energy, this does not test the mean-field assumption itself.

**Q.** Where would I read the upper threshold on such a curve?

**A.** One choice is the point of slope one half, where K var(q) = kT. With one ion sign var(q) ≤ 1/4, so this point exists only for K > 4kT. For K ≫ kT few molecules are charged there, so var(q) ≈ p+ ≈ g exp[(Φ − E+)/kT]. Hence Kp+ ≈ kT and

Φ ≈ E+ − kT ln(gK/kT),
Φs = Φ + Kp+ ≈ E+ − kT[ln(gK/kT) − 1].

This gives 4.456 eV, as does the full solution: 0.14 eV below E+. The lower corner moves up by the same amount, by symmetry. For this single sheet the apparent window is thus about 1.1 eV wide, against E+ − E− = 1.4 eV.

**Q.** Why insist on integer charges? Would a smooth charge not also screen?

**A.** It would, but without thresholds. Suppose the molecular energy were a parabola cq + ηq²/2 through the same two ion energies:

c + η/2 = E+, −c + η/2 = −E−.

Adding gives η = E+ − E−; subtracting gives c = (E+ + E−)/2. Minimizing q(c − Φs) + (η + K)q²/2 gives

q = (Φs − c)/(η + K),
dΦ/dΦs = 1 − K/(η + K) = η/(η + K).

The slope is 1.4/(1.4 + 9.37) = 0.13 throughout −1 < q < 1. With integer ions, the average molecular energy is instead a pair of straight lines meeting at q = 0, with slope E− on the negative side and E+ on the positive side. That jump in slope is the window.

**Q.** Then what does the passivating layer do?

**A.** It suppresses hybridization, which would permit fractional charge. A level coupled to a broad band has an amplitude decaying as exp(−Γ|t|/2). Its Fourier transform is the spectral density

A(x) = (Γ/2π)/(x² + Γ²/4),

with x the distance from the level. When Φ rises by dΦ, the Fermi level falls relative to the molecular levels, and each spin level loses A dΦ electrons at low temperature. Two frontier levels with two spins give dq/dΦ = 4A in the middle of the window, where x = 0.7 eV.

Now remove the oxide, keeping the site density, the level energies and the 0.4 nm spacer, and assume Γ = 0.5 eV. Then K = 2.41 eV, A = 0.144 eV⁻¹, and the slope is 1/(1 + 2.41 × 4 × 0.144) = 0.42. This independent-level estimate shows the loss of unit slope even though K has become smaller.

Through the oxide, a rough tunnelling estimate gives Γ ≈ 10⁻¹¹ eV and a slope loss near 10⁻¹⁰. It assumes a 3.5 eV barrier, half the free-electron mass and 10¹³ attempts per second. Reorganization slows the transfer further. For two equal parabolas, λy² and λ(1 − y)², the crossing at y = 1/2 costs λ/4; with λ = 0.3 eV the transfer time is about 1 ms (about 5 ms if, with the same prefactor, the rate is integrated over the states of the metal). These estimates depend exponentially on the barrier: barriers from 2.3 to about 4.2 eV give times from roughly 10⁻⁵ to 10⁻² s, and using 0.5 eV as the prefactor of Γ raises it about 75-fold, but the slope loss stays below 10⁻⁶. The layer must therefore be thick enough to suppress hybridization and thin enough to reach equilibrium during the measurement.

**Q.** Real ions are not a smooth sheet. Does pinning survive?

**A.** Yes, but the pinned level moves. An ion does not feel its own contribution to the sheet. On a fully charged square lattice, the other ions and their images supply a fraction s = 0.84 of the sheet potential at a site, with the lattice sum cut off at about 300 nm; without the cutoff it is 0.85. These values are for a uniform medium of the same thickness and K; with the layered permittivities s is 0.82 under a thick organic film and 0.80 with vacuum 0.4 nm above the ions. For randomly placed ions the charging condition contains Φs − sKp, with p the ionized fraction, while the work function is still Φs − Kp. Thus

Φ = E+ + kT ln[p/(g(1 − p))] − (1 − s)Kp.

At Φs = 5.0 eV this is solved by Φ ≈ 4.42 eV. Its derivative,

dΦ/dp = kT/[p(1 − p)] − (1 − s)K,

is about 0.4 − 1.5 eV, which is negative: once p exceeds about kT/[(1 − s)K] ≈ 0.017, the level drifts down as charge accumulates.

A Monte Carlo calculation also lets the ions avoid one another. It used 400 periodic sites, positive ions alone, and a uniform medium of the same thickness and K. It gives Φ = 4.29 and 4.22 eV at Φs = 5.0 and 5.4 eV, a mean slope of −0.20; without the lattice cutoff these become 4.30 eV, 4.22 eV and −0.19, for 400 and 1024 sites alike. The dielectric surroundings matter more: with the layered permittivities the two values are 4.26 and 4.17 eV under a thick organic film, and 4.18 and 4.07 eV with vacuum 0.4 nm above the ions. Since the random estimate lacks this avoidance, I attribute the further drop from 4.42 to 4.29 eV mainly to it. Pinning here means a slope far below one in magnitude, not a strictly constant Φ.

**Q.** How far should I trust these numbers for a device?

**A.** For a thin film with modest disorder, the existence of a unit-slope range is more secure here than its exact edges or the pinned value; thickness and disorder together can close it, as shown below. The parameters are rough values for a thin-oxide contact, and 2.4 eV, the low end of the tabulated scan, lies below the work functions of common electrode metals. Real films break the assumption of one layer of identical sites. With a 0.10 eV Gaussian spread in E+, averaged over two samples, Φ at Φs = 5.0 eV is 4.20 eV, against 4.29 eV without disorder. Sites with lower E+ can ionize first, which favours this direction.

In the sheet model, 30 layers spaced by 1 nm give 4.31 eV instead of 4.51 eV, because molecules farther from the electrode also charge. This is not a thick-film limit: 10 and 100 layers give 4.37 and 4.24 eV, and the window between the half-slope points narrows from 1.1 eV for one layer to 0.79 eV for 30 and 0.67 eV for 100. These values give every layer the interface thresholds. The image attraction of a point ion falls from 0.10 eV in the first layer to 0.01 eV ten layers up; including this raises Φ to about 4.43, 4.39 and 4.34 eV for 10, 30 and 100 layers and widens the window to about 0.96 eV for 30 and 0.86 eV for 100. At Φs = 3.9 eV, where symmetry alone fixes Φ = 3.90 eV, the films of 30 and 100 layers still have slope 1.000. Disorder narrows the window further. In the sheet model with the same mean thresholds in every layer, a 0.10 eV Gaussian shift of each molecule's levels leaves 0.85, 0.42 and 0.29 eV for 1, 30 and 100 layers, and 0.15 eV closes the window for 30 and 100 layers, with mid-window slopes of 0.38 and 0.01. At Φs = 5.0 eV, heating the single layer from 300 to 350 K with fixed thresholds lowers Φ by 0.014 eV in the sheet model and by 0.012 eV for discrete ions in the uniform medium.

At Φs = 5.4 eV the charge found in the uniform medium gives a laterally averaged oxide field of 5.8 MV/cm without disorder and 6.2 MV/cm with it (about 6.6 MV/cm without disorder and with vacuum just above the ions), below a rough breakdown field of 10 MV/cm but not remote from it. The field is not uniform: directly under an ion of a square array at this density, it averages 7 to 10 MV/cm across the oxide and reaches 10 to 29 MV/cm at its surface, from a charge spread laterally by 0.5 nm to a point charge. A thicker oxide may prevent equilibration altogether, since the same tunnelling estimate gives about 10³ s at 2.5 nm and 10⁶ s at 3 nm; then q stays fixed, and unit slope can persist beyond the thresholds. The numerical output lists the full scan.

Numbers as computed

```
thresholds E-, E+: 3.20, 4.60 eV
site density: 1.00 nm^-2; spin weight 2
SiO2: 1.50 nm, permittivity 3.9
organic spacer: 0.40 nm, permittivity 3.0
temperature: 300 K; kT = 0.02585 eV
e^2/(4 pi eps0): 1.43996 eV nm
sum d/eps: 0.5179 nm; uniform eps 3.668
full-charge shift K: 9.372 eV
lattice-sum step / K: 0.9927
largest error against direct sum: 0.00087 eV
phi_s (eV) | phi at 0 K (eV) | phi at 300 K (eV) | slope
2.40 | 3.200 | 3.277 | 0.0315
2.80 | 3.200 | 3.293 | 0.0525
3.20 | 3.200 | 3.328 | 0.1695
3.60 | 3.600 | 3.600 | 0.9999
3.90 | 3.900 | 3.900 | 1.0000
4.20 | 4.200 | 4.200 | 0.9999
4.60 | 4.600 | 4.472 | 0.1695
5.00 | 4.600 | 4.507 | 0.0525
5.40 | 4.600 | 4.523 | 0.0315
upper half-slope phi_s: 4.4558 eV
its formula: 4.4556 eV
sparse sites: K = 0.30 eV
sparse, phi_s 5.40: phi 5.100 eV, slope 1.0000
fractional-charge slope: 0.1300
bare-metal width: 0.50 eV; K 2.413 eV
bare-metal mid-window slope: 0.418
barrier 3.5 eV, mass 0.5 m_e
attempt rate 1e+13 s^-1, reorg. 0.3 eV
width through oxide: 9.73e-12 eV
slope loss from this width: 1.2e-10
charge-transfer time: 1.2e-03 s
phi_s 5.00 eV: charged fraction 0.0526
charge density: 0.842 uC/cm2
mean ion spacing: 4.36 nm = 43.6 angstrom
site potential / sheet potential: 0.8421
its lattice formula: 0.8477
discrete ions, phi_s 5.0, 5.4 eV: phi 4.29, 4.22 eV
discrete-ion mean slope: -0.20
with 0.10 eV disorder: phi 4.20, 4.14 eV
disordered mean slope: -0.14
largest oxide field: 6.2 MV/cm
rough SiO2 breakdown field: 10 MV/cm
phi at 350 K, phi_s 5.0 eV: 4.493 eV
thick film: 30 layers, 1.0 nm apart
thick film, phi_s 3.9, 5.0, 5.4 eV: phi 3.900, 4.307, 4.307 eV
```
